# Regular-Solution Interaction Parameter from Lattice Mismatch in Semiconductor Alloys: test program

```python
"""
Result under test: if the enthalpy per formula unit of two compounds and of
their random alloy is H = -K a^(-5/2) with one common K, and the alloy lattice
constant a(x) is linear in x (Vegard), then H_mix = Omega x (1-x) with
    Omega = (35/8) K (a_B - a_A)^2 / a_mean^(9/2)
to leading order in delta = (a_B - a_A) / a_mean.
Symbols: x fraction of compound B; a_A, a_B lattice constants (nm);
K in eV nm^2.5; Omega in eV per formula unit; T in K.
The example is a model alloy with rough values in the regime of InGaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

k_B = const.k / const.e                      # eV/K
GPA = 1e9 * 1e-27 / const.e                  # eV/nm^3 in one GPa
KJ_MOL = const.e * const.N_A / 1000          # kJ/mol in one eV


def mixing_enthalpy(x, a_A, a_B, K_A, K_B=None, n=2.5, bow=0.0):
    """Alloy minus weighted compounds, straight from the definition."""
    K_B = K_A if K_B is None else K_B
    a = (1 - x) * a_A + x * a_B - bow * x * (1 - x)
    K = (1 - x) * K_A + x * K_B
    compounds = -(1 - x) * K_A * a_A**-n - x * K_B * a_B**-n
    return -K * a**-n - compounds


def omega_direct(x, a_A, a_B, K_A, **options):
    return mixing_enthalpy(x, a_A, a_B, K_A, **options) / (x * (1 - x))


def omega_law(a_A, a_B, K):
    return 35 / 8 * K * (a_B - a_A)**2 / ((a_A + a_B) / 2)**4.5


# ---- inputs of the example (rough or chosen) ----
a_A, a_B = 0.57, 0.61
E_A, E_B_independent = 6.5, 6.2
T_growth = 900.0
bowing = 0.0002
C11, C12 = 100.0, 50.0

a_mean = (a_A + a_B) / 2
da = a_B - a_A
delta = da / a_mean
K = E_A * a_A**2.5
omega0 = omega_law(a_A, a_B, K)

# ---- prefactor n(n+1)/2 for several powers, small mismatch ----
for n in (1.0, 2.5, 4.0):
    small = omega_direct(0.5, 0.999, 1.001, 1.0, n=n)
    assert abs(small / (n * (n + 1) / 2 * 0.002**2) - 1) < 1e-4


# ---- scaling exponents from the definition ----
def exponents(mean, diff):
    def log_omega(m, d):
        return np.log(omega_direct(0.5, m - d / 2, m + d / 2, 1.0))
    s = 0.01
    width = np.log((1 + s) / (1 - s))
    p_diff = (log_omega(mean, diff * (1 + s))
              - log_omega(mean, diff * (1 - s))) / width
    p_mean = (log_omega(mean * (1 + s), diff)
              - log_omega(mean * (1 - s), diff)) / width
    return p_diff, p_mean


p_diff_small, p_mean_small = exponents(1.0, 0.01)
assert abs(p_diff_small - 2) < 1e-3
assert abs(p_mean_small + 4.5) < 1e-3
p_diff, p_mean = exponents(a_mean, da)

# ---- strict bounds at every composition ----
x_grid = np.linspace(0.02, 0.98, 97)
omega_grid = omega_direct(x_grid, a_A, a_B, K)
lower = 35 / 8 * K * da**2 / a_B**4.5
upper = 35 / 8 * K * da**2 / a_A**4.5
assert np.all(omega_grid > lower) and np.all(omega_grid < upper)


# ---- composition dependence: the remainder must be of third order ----
def expansion(x, d):
    u = x - 0.5
    return 1 - 1.5 * u * d + 33 / 16 * (0.25 + u**2) * d**2


def remainder(x, d):
    ends = (1 - d / 2, 1 + d / 2)
    return omega_direct(x, *ends, 1.0) / omega_law(*ends, 1.0) - expansion(x, d)


for x in (0.2, 0.8):
    assert abs(remainder(x, 0.02) / remainder(x, 0.01) - 8) < 0.3
assert np.max(abs(omega_grid / omega0 - expansion(x_grid, delta))) < 1e-3


# ---- spinodal by finite differences of enthalpy and entropy ----
def second_difference(function, x, step=0.005):
    return (function(x + step) - 2 * function(x) + function(x - step)) / step**2


def alloy_enthalpy(x):
    return mixing_enthalpy(x, a_A, a_B, K)


def minus_entropy(x):
    return k_B * (x * np.log(x) + (1 - x) * np.log(1 - x))


def spinodal_temperature(x):
    return (-second_difference(alloy_enthalpy, x)
            / second_difference(minus_entropy, x))


for x in (0.2, 0.5, 0.8):
    a_x = a_A + x * da
    formula = x * (1 - x) * 35 / 4 * K * da**2 / a_x**4.5 / k_B
    assert abs(spinodal_temperature(x) / formula - 1) < 5e-4
T_mid = omega0 / (2 * k_B)
assert abs(spinodal_temperature(0.5) / T_mid - 1) < 2e-4
top = minimize_scalar(lambda x: -spinodal_temperature(x),
                      bounds=(0.2, 0.8), method="bounded",
                      options={"xatol": 1e-7})
x_crit, T_crit = top.x, -top.fun
assert abs(x_crit - (0.5 - 9 / 16 * delta)) < 1e-3
assert abs(T_crit / T_mid - (1 + 81 / 64 * delta**2)) < 5e-4
curvature_growth = (second_difference(alloy_enthalpy, 0.5)
                    + T_growth * second_difference(minus_entropy, 0.5))
assert abs(curvature_growth - (4 * k_B * T_growth - 2 * omega0)) < 1e-4

# ---- unequal cohesive constants, K linear in composition ----
K_B = E_B_independent * a_B**2.5
K_mean, dK = (K + K_B) / 2, K_B - K
omega_drift = omega_direct(0.5, a_A, a_B, K, K_B=K_B)
term_square = omega_law(a_A, a_B, K_mean)
term_drift = -2.5 * dK * da / a_mean**3.5
assert abs(omega_drift - term_square - term_drift) < 0.01 * omega0
drift_cancel = 7 / 4 * delta
K_cancel = K * (1 + drift_cancel / 2) / (1 - drift_cancel / 2)
assert abs(omega_direct(0.5, a_A, a_B, K, K_B=K_cancel)) < 0.01 * omega0

# ---- departure from Vegard's law ----
shift_bow = (omega_direct(0.5, a_A, a_B, K, bow=bowing)
             - omega_direct(0.5, a_A, a_B, K))
shift_formula = -2.5 * K * bowing / a_mean**3.5
assert abs(shift_bow / shift_formula - 1) < 5e-3

# ---- elastic energies from the cubic stiffness matrix ----
stiffness = C12 * np.ones((3, 3)) + (C11 - C12) * np.eye(3)
volume = a_mean**3 / 4                       # four formula units per cube


def elastic_energy(strain):
    strain = np.array(strain)
    return 0.5 * volume * GPA * strain @ stiffness @ strain


bulk = (C11 + 2 * C12) / 3
omega_unrelaxed = 4.5 * bulk * GPA * volume * delta**2
for x in (0.25, 0.5, 0.8):
    energy = ((1 - x) * elastic_energy([x * delta] * 3)
              + x * elastic_energy([-(1 - x) * delta] * 3))
    assert abs(energy / (x * (1 - x)) / omega_unrelaxed - 1) < 1e-9

biaxial = C11 + C12 - 2 * C12**2 / C11
coherency = biaxial * GPA * volume * delta**2
for offset in (0.3, -0.5):
    in_plane = -delta * offset               # layer held to the mean lattice
    relaxed = minimize_scalar(
        lambda e_z: elastic_energy([in_plane, in_plane, e_z]))
    assert abs(relaxed.fun / (coherency * offset**2) - 1) < 1e-6
omega_coherent = omega0 - coherency

# ---- printed numbers ----
print("INPUTS (rough or chosen)")
print(f"lattice constant a_A = {a_A:.2f} nm")
print(f"lattice constant a_B = {a_B:.2f} nm")
print(f"cohesive energy of A = {E_A:.1f} eV per formula unit")
print(f"growth temperature = {T_growth:.0f} K")
print("MAIN RESULT")
print(f"mean lattice constant = {a_mean:.3f} nm")
print(f"difference of lattice constants = {da:.3f} nm")
print(f"relative mismatch delta = {delta:.5f}")
print(f"K = {K:.4f} eV nm^2.5")
print(f"cohesive energy of B from common K = {K * a_B**-2.5:.3f} eV")
print(f"Omega, leading law = {omega0:.5f} eV = {omega0 * KJ_MOL:.2f} kJ/mol")
for x in (0.1, 0.5, 0.9):
    print(f"Omega, direct, x={x:.1f} = {omega_direct(x, a_A, a_B, K):.5f} eV")
print(f"lower bound on Omega = {lower:.5f} eV")
print(f"upper bound on Omega = {upper:.5f} eV")
print(f"mixing enthalpy at x=0.5 = {alloy_enthalpy(0.5):.5f} eV")
print(f"local exponent of difference = {p_diff:.4f}")
print(f"local exponent of mean = {p_mean:.4f}")
print("STABILITY")
print(f"spinodal temperature at x=0.5 = {T_mid:.1f} K")
print(f"critical temperature = {T_crit:.1f} K")
print(f"critical composition x = {x_crit:.4f}")
print(f"k_B T at growth = {k_B * T_growth:.5f} eV")
print(f"free-energy curvature, growth, x=0.5 = {curvature_growth:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"independent cohesive energy of B = {E_B_independent:.1f} eV (rough)")
print(f"K of B from that energy = {K_B:.4f} eV nm^2.5")
print(f"relative drift of K = {100 * dK / K_mean:.2f} %")
print(f"drift that cancels Omega, K linear in x = {100 * drift_cancel:.2f} %")
print(f"square term with mean K = {term_square:.5f} eV")
print(f"drift term = {term_drift:.5f} eV")
print(f"Omega with drift, direct, x=0.5 = {omega_drift:.5f} eV")
print(f"Vegard bowing b = {bowing:.4f} nm (chosen)")
print(f"shift of Omega by bowing, scaling law only = {shift_bow:.5f} eV")
print(f"C11 = {C11:.0f} GPa, C12 = {C12:.0f} GPa (rough)")
print(f"bulk modulus = {bulk:.1f} GPa")
print(f"biaxial modulus (001) = {biaxial:.1f} GPa")
print(f"volume per formula unit = {volume:.5f} nm^3")
print(f"Omega from unrelaxed strain = {omega_unrelaxed:.4f} eV")
print(f"coherency term M V delta^2 = {coherency:.4f} eV")
print(f"Omega minus coherency term = {omega_coherent:.4f} eV")
print("tests ok")
```

Printed output:

```
INPUTS (rough or chosen)
lattice constant a_A = 0.57 nm
lattice constant a_B = 0.61 nm
cohesive energy of A = 6.5 eV per formula unit
growth temperature = 900 K
MAIN RESULT
mean lattice constant = 0.590 nm
difference of lattice constants = 0.040 nm
relative mismatch delta = 0.06780
K = 1.5944 eV nm^2.5
cohesive energy of B from common K = 5.486 eV
Omega, leading law = 0.11991 eV = 11.57 kJ/mol
Omega, direct, x=0.1 = 0.12527 eV
Omega, direct, x=0.5 = 0.12020 eV
Omega, direct, x=0.9 = 0.11549 eV
lower bound on Omega = 0.10321 eV
upper bound on Omega = 0.14004 eV
mixing enthalpy at x=0.5 = 0.03005 eV
local exponent of difference = 2.0047
local exponent of mean = -4.5047
STABILITY
spinodal temperature at x=0.5 = 695.8 K
critical temperature = 699.8 K
critical composition x = 0.4620
k_B T at growth = 0.07756 eV
free-energy curvature, growth, x=0.5 = 0.0704 eV
NEGLECTED EFFECTS
independent cohesive energy of B = 6.2 eV (rough)
K of B from that energy = 1.8018 eV nm^2.5
relative drift of K = 12.22 %
drift that cancels Omega, K linear in x = 11.86 %
square term with mean K = 0.12771 eV
drift term = -0.13149 eV
Omega with drift, direct, x=0.5 = -0.00387 eV
Vegard bowing b = 0.0002 nm (chosen)
shift of Omega by bowing, scaling law only = -0.00505 eV
C11 = 100 GPa, C12 = 50 GPa (rough)
bulk modulus = 66.7 GPa
biaxial modulus (001) = 100.0 GPa
volume per formula unit = 0.05134 nm^3
Omega from unrelaxed strain = 0.4419 eV
coherency term M V delta^2 = 0.1473 eV
Omega minus coherency term = -0.0274 eV
tests ok
```
